**End charge of a spinless dimerised chain**

The program diagonalises a chain with hoppings \(t_1<t_2\), ratio \(r=t_1/t_2\), and a background of half an electron charge per site. Excess means electrons minus background, so charge is \(-e\) times excess. It asserts that the weak-link end has excess \(+1/2\) when its midgap state is filled and \(-1/2\) when it is emptied, and that the strong-link end is neutral. It also asserts the end-state profile, the level splitting of an even chain, and the law for the charge variance in a wide window. Shifting the end site by 0.30 eV or adding a same-sublattice hopping of 0.10 eV moves the level off midgap but leaves the half, since the two sites of a bulk cell stay equivalent, the gap stays open and the level stays inside it. A staggered potential of 0.05 eV changes the two values to \(+0.521\) and \(-0.479\). These are sums over whole cells, and they give the macroscopic end excess only if the two sites of a cell are taken at the same position. For \(10^{12}\) ends per cm² under a 5 nm film of relative permittivity 20, the output gives gate shifts of \(+22.6\) and \(-22.6\) mV per spin channel. The charging energy and tunnelling width are rough estimates, not results of the chain calculation.

## Numerical check

```python
# Result under test: a spinless dimerised chain, ending on its weak link and
# with a full valence band, has an end excess of +1/2 electron if its midgap
# end state is filled and -1/2 if it is emptied (charge = -e * excess).
# Symbols: t_weak, t_strong = hopping inside and between cells (eV);
# r = t_weak/t_strong; every site has a background of half an electron charge.
# An odd number of sites gives one end state (left); an even number gives two.
import numpy as np
from scipy import constants as const
from scipy.special import expit

t_weak, t_strong = 2.00, 2.55
r = t_weak / t_strong
spacing_nm = 0.235
n_cells = 300
n_sites = 2 * n_cells + 1
half = n_cells // 2


def chain(sites):
    links = np.where(np.arange(sites - 1) % 2 == 0, -t_weak, -t_strong)
    return np.diag(links, 1) + np.diag(links, -1)


def excess(vectors, electrons):
    return np.sum(vectors[:, :electrons] ** 2, axis=1) - 0.5


def variance(vectors, electrons, window):
    occupied = vectors[:, :electrons]
    projector = occupied @ occupied.T
    return window**2 @ np.diag(projector) - window @ (projector**2) @ window


# One end state: spectrum, site densities and end charges
H = chain(n_sites)
energy, vec = np.linalg.eigh(H)
gap = energy[n_cells + 1] - energy[n_cells - 1]
assert abs(energy[n_cells]) < 1e-10
assert abs(gap - 2 * (t_strong - t_weak)) < 2e-3  # finite-length level spacing
assert np.allclose(energy, -energy[::-1], atol=1e-10)
cell = np.arange(n_cells + 1)
mode = np.zeros(n_sites)
mode[::2] = (-r) ** cell
mode *= np.sqrt((1 - r**2) / (1 - r ** (2 * n_cells + 2)))
assert abs(mode @ mode - 1) < 1e-12
assert abs(abs(mode @ vec[:, n_cells]) - 1) < 1e-10
filled = excess(vec, n_cells + 1)
emptied = excess(vec, n_cells)
assert np.allclose(filled, mode**2 / 2, atol=1e-10)
assert np.allclose(emptied, -mode**2 / 2, atol=1e-10)
conduction = np.sum(vec[:, n_cells + 1:] ** 2, axis=1)
conduction_loss = np.sum(0.5 - conduction[:2 * half])
assert abs(conduction_loss - 0.5) < 1e-9
q_filled = filled[:2 * half].sum()
q_emptied = emptied[:2 * half].sum()
q_other_end = filled[2 * half:].sum()
assert abs(q_filled - 0.5) < 1e-9 and abs(q_emptied + 0.5) < 1e-9
assert abs(q_other_end) < 1e-9
profile = []
for m in (1, 2, 5, 10):
    numerical = filled[:2 * m].sum()
    formula = 0.5 * (1 - r ** (2 * m)) / (1 - r ** (2 * n_cells + 2))
    assert abs(numerical - formula) < 1e-10
    profile.append((m, numerical))

# Sharpness: the window is one near the end and falls linearly to zero
ramp = n_cells // 2
site_cell = np.arange(n_sites) // 2
window = np.clip((0.75 * n_cells - site_cell) / ramp, 0, 1)
var_filled = variance(vec, n_cells + 1, window)
var_law = (2 - r**2) / (8 * (1 - r**2) * ramp)
assert abs(var_filled / var_law - 1) < 0.02  # ramp corners: order 1/ramp
assert abs(window @ filled - 0.5) < 1e-9

# Two ends: even chain, without and with a small bias on the first site
even_cells = 60
H_even = chain(2 * even_cells)
e_even, v_even = np.linalg.eigh(H_even)
splitting = (e_even[even_cells] - e_even[even_cells - 1]) / 2
split_law = t_strong * (1 - r**2) * r**even_cells
assert abs(splitting / split_law - 1) < 1e-3
H_bias = H_even.copy()
bias = -1e-3
H_bias[0, 0] = bias
_, v_bias = np.linalg.eigh(H_bias)
biased = excess(v_bias, even_cells)
left, right = biased[:even_cells].sum(), biased[even_cells:].sum()
assert abs(left - 0.5) < 1e-4 and abs(right + 0.5) < 1e-4
unbiased_left = excess(v_even, even_cells)[:even_cells].sum()
assert abs(unbiased_left) < 1e-6
added = excess(v_even, even_cells + 1)
added_left, added_right = added[:even_cells].sum(), added[even_cells:].sum()
assert abs(added_left - 0.5) < 1e-5 and abs(added_right - 0.5) < 1e-5
even_site_cell = np.arange(2 * even_cells) // 2
even_window = np.clip((45 - even_site_cell) / 30, 0, 1)
var_unbiased = variance(v_even, even_cells, even_window)
var_biased = variance(v_bias, even_cells, even_window)
assert abs(var_unbiased - var_biased - 0.25) < 5e-3  # end-state tails in ramp


# Perturbations: end site, same-sublattice hopping, staggered bulk potential
def perturbed(extra):
    e, v = np.linalg.eigh(H + extra)
    assert e[n_cells] - e[n_cells - 1] > 0.1
    assert e[n_cells + 1] - e[n_cells] > 0.1
    return (e[n_cells], excess(v, n_cells + 1)[:2 * half].sum(),
            excess(v, n_cells)[:2 * half].sum())


end_shift, second_hop, stagger = 0.30, 0.10, 0.05
extra_end = np.zeros_like(H)
extra_end[0, 0] = end_shift
second = np.full(n_sites - 2, -second_hop)
extra_hop = np.diag(second, 2) + np.diag(second, -2)
extra_polar = np.diag(stagger * (-1.0) ** np.arange(n_sites))
level_end, q_end, q_end_empty = perturbed(extra_end)
level_hop, q_hop, q_hop_empty = perturbed(extra_hop)
level_polar, q_polar, q_polar_empty = perturbed(extra_polar)
for level, full, empty in ((level_end, q_end, q_end_empty),
                           (level_hop, q_hop, q_hop_empty)):
    assert abs(level) > 0.05
    assert abs(full - 0.5) < 1e-7 and abs(empty + 0.5) < 1e-7
assert abs(q_polar - 0.5) > 0.005
assert abs(q_polar - q_polar_empty - 1) < 1e-7

# Temperature of use: end excess measured against the thermal bulk density
temperature = const.zero_Celsius + 85
kT = const.k * temperature / const.e
fermi = 0.20
thermal = (vec**2) @ expit((fermi - energy) / kT)
bulk_cell = thermal[2 * half:2 * half + 2].sum()
q_thermal = thermal[:2 * half].sum() - half * bulk_cell
occupation = expit(fermi / kT)
assert abs(q_thermal - (occupation - 0.5)) < 1e-3

# Gate stack: rough typical inputs
ends_cm2, film_nm, film_eps, si_eps = 1e12, 5.0, 20.0, 11.7
barrier_eV, tunnel_mass, breakdown = 2.0, 0.2, 4.0
capacitance = film_eps * const.epsilon_0 / (film_nm * 1e-9) * 100  # uF/cm2
sheet_filled = -q_filled * const.e * ends_cm2 * 1e6  # uC/cm2
sheet_emptied = -q_emptied * const.e * ends_cm2 * 1e6
shift_filled = -sheet_filled / capacitance * 1e3  # mV
shift_emptied = -sheet_emptied / capacitance * 1e3
field = abs(shift_filled) * 1e-3 / (film_nm * 1e-7) / 1e6  # MV/cm
gauss_field = (abs(sheet_filled) * 1e-2
               / (film_eps * const.epsilon_0) / 1e8)
assert abs(field / gauss_field - 1) < 1e-10
decay_nm = spacing_nm / (2 * np.log(1 / r))
mean_eps = (film_eps + si_eps) / 2
charging = const.e / (4 * np.pi * const.epsilon_0 * mean_eps * decay_nm * 1e-9)
kappa = np.sqrt(2 * tunnel_mass * const.m_e * barrier_eV * const.e) / const.hbar
width = t_strong * np.exp(-2 * kappa * film_nm * 1e-9)
assert width < 1e-3 * kT and field < 0.1 * breakdown
spin_charges = [-(2 * q_emptied), -(q_filled + q_emptied), -(2 * q_filled)]
assert np.allclose(spin_charges, [1, 0, -1], atol=1e-8)

print(f"Weak, strong hopping: {t_weak:.2f}, {t_strong:.2f} eV")
print(f"Hopping ratio r: {r:.4f}")
print(f"Long chain: {n_cells} cells plus one site, {n_sites} sites")
print(f"Band gap in the chain: {gap:.3f} eV")
print(f"Atom spacing: {spacing_nm:.3f} nm")
print(f"End-state density decay length: {decay_nm:.3f} nm")
print(f"End-state weight on first site: {mode[0]**2:.4f}")
print(f"End excess, state filled: {q_filled:+.6f} electrons")
print(f"End excess, state emptied: {q_emptied:+.6f} electrons")
print(f"Conduction states lost at end: {conduction_loss:.6f}")
print(f"Excess at strong-link end: {abs(q_other_end):.6f} electrons")
for m, value in profile:
    print(f"Filled excess in first {m} cells: {value:.4f} electrons")
print(f"Window ramp: {ramp} cells")
print(f"Window charge variance, chain: {var_filled:.5f} e^2")
print(f"Window charge variance, law: {var_law:.5f} e^2")
print(f"Even chain: {even_cells} cells")
print(f"Even chain, level offset delta: {splitting:.3e} eV")
print(f"Even chain, delta from formula: {split_law:.3e} eV")
print(f"Bias on first site: {bias * 1e3:.1f} meV")
print(f"Biased left, right excess: {left:+.4f}, {right:+.4f} electrons")
print(f"Unbiased left excess: {abs(unbiased_left):.4f} electrons")
print(f"Variance unbiased, biased: {var_unbiased:.4f}, {var_biased:.4f} e^2")
print(f"One added: ends {added_left:+.4f}, {added_right:+.4f} electrons")
print(f"End-site shift: {end_shift:.2f} eV; level {level_end:.3f} eV")
print(f"  filled excess: {q_end:+.6f} electrons")
print(f"Same-sublattice hopping: {second_hop:.2f} eV; level {level_hop:.3f} eV")
print(f"  filled excess: {q_hop:+.6f} electrons")
print(f"Staggered potential: {stagger:.2f} eV; level {level_polar:.3f} eV")
print(f"  filled, emptied: {q_polar:+.4f}, {q_polar_empty:+.4f} electrons")
print(f"Temperature: {temperature:.2f} K; kT {kT:.4f} eV")
print(f"Fermi level above midgap: {fermi:.2f} eV")
print(f"End-state occupation: {occupation:.5f}")
print(f"Thermal end excess: {q_thermal:+.5f} electrons")
print(f"End density (rough): {ends_cm2:.1e} per cm2")
print(f"Film (rough): {film_nm:.1f} nm, permittivity {film_eps:.1f}")
print(f"Film capacitance: {capacitance:.3f} uF/cm2")
print(f"Sheet charge filled: {sheet_filled:+.4f} uC/cm2")
print(f"Sheet charge emptied: {sheet_emptied:+.4f} uC/cm2")
print(f"Gate shift filled: {shift_filled:+.2f} mV")
print(f"Gate shift emptied: {shift_emptied:+.2f} mV")
print(f"Gate swing: {shift_filled - shift_emptied:.2f} mV")
print(f"Film field: {field:.4f} MV/cm")
print(f"Breakdown field (rough): {breakdown:.1f} MV/cm")
print(f"Silicon permittivity (rough): {si_eps:.1f}; mean {mean_eps:.2f}")
print(f"Charging energy (estimate): {charging:.2f} eV")
print(f"Barrier (rough): {barrier_eV:.1f} eV; mass {tunnel_mass:.1f} m_e")
print(f"Tunnelling width (estimate): {width:.1e} eV")
print("Two-spin charge for 0, 1, 2 electrons: "
      + ", ".join(f"{round(q, 6) + 0.0:+.1f}" for q in spin_charges) + " e")
print("OK")
```

Printed output:

```
Weak, strong hopping: 2.00, 2.55 eV
Hopping ratio r: 0.7843
Long chain: 300 cells plus one site, 601 sites
Band gap in the chain: 1.101 eV
Atom spacing: 0.235 nm
End-state density decay length: 0.484 nm
End-state weight on first site: 0.3849
End excess, state filled: +0.500000 electrons
End excess, state emptied: -0.500000 electrons
Conduction states lost at end: 0.500000
Excess at strong-link end: 0.000000 electrons
Filled excess in first 1 cells: 0.1924 electrons
Filled excess in first 2 cells: 0.3108 electrons
Filled excess in first 5 cells: 0.4560 electrons
Filled excess in first 10 cells: 0.4961 electrons
Window ramp: 150 cells
Window charge variance, chain: 0.00298 e^2
Window charge variance, law: 0.00300 e^2
Even chain: 60 cells
Even chain, level offset delta: 4.584e-07 eV
Even chain, delta from formula: 4.584e-07 eV
Bias on first site: -1.0 meV
Biased left, right excess: +0.5000, -0.5000 electrons
Unbiased left excess: 0.0000 electrons
Variance unbiased, biased: 0.2645, 0.0146 e^2
One added: ends +0.5000, +0.5000 electrons
End-site shift: 0.30 eV; level 0.114 eV
  filled excess: +0.500000 electrons
Same-sublattice hopping: 0.10 eV; level 0.157 eV
  filled excess: +0.500000 electrons
Staggered potential: 0.05 eV; level 0.050 eV
  filled, emptied: +0.5209, -0.4791 electrons
Temperature: 358.15 K; kT 0.0309 eV
Fermi level above midgap: 0.20 eV
End-state occupation: 0.99847
Thermal end excess: +0.49847 electrons
End density (rough): 1.0e+12 per cm2
Film (rough): 5.0 nm, permittivity 20.0
Film capacitance: 3.542 uF/cm2
Sheet charge filled: -0.0801 uC/cm2
Sheet charge emptied: +0.0801 uC/cm2
Gate shift filled: +22.62 mV
Gate shift emptied: -22.62 mV
Gate swing: 45.24 mV
Film field: 0.0452 MV/cm
Breakdown field (rough): 4.0 MV/cm
Silicon permittivity (rough): 11.7; mean 15.85
Charging energy (estimate): 0.19 eV
Barrier (rough): 2.0 eV; mass 0.2 m_e
Tunnelling width (estimate): 2.2e-14 eV
Two-spin charge for 0, 1, 2 electrons: +1.0, +0.0, -1.0 e
OK
```
